# Band-Overlap Current of an Esaki Diode with Parabolic Degenerate Bands

## The problem

An Esaki diode is a p–n junction doped so heavily that both sides are degenerate. On the n side the Fermi level lies $\zeta_n>0$ above the conduction-band edge. On the p side it lies $\zeta_p>0$ below the valence-band edge. A forward bias $V$ raises the n-side Fermi level above the p-side one by $U=qV$, where $q$ is the elementary charge. Electrons can then tunnel at constant energy from the conduction band into empty valence-band states.

Use this model:

- Both bands are parabolic, with sharp edges.
- The mean squared tunnelling matrix element does not depend on energy or bias, and transverse momentum imposes no selection rule.
- $\zeta_n$ and $\zeta_p$ do not change with bias or temperature.
- Diffusion current and current through defect states are left out.

**(a)** Write the tunnel current as an integral over energy.

**(b)** At what voltage $V_0$ does it vanish, and how does it approach zero?

**(c)** Find the current–voltage law when the thermal energy $kT$ is large enough to linearize the Fermi functions. Where is its peak?

**(d)** Find the first correction to the peak position.

**(e)** Evaluate the results for $\zeta_n=60$ meV, $\zeta_p=40$ meV, $T=300$ K and a zero-bias conductance $G_0=50$ mS.

## Hints

1. Put the energy zero at the n-side Fermi level and write both band edges in terms of $U$. Subtract the p-to-n rate from the n-to-p rate before integrating.
2. Ask which energies have states on both sides.
3. Measure energy from the centre of the overlap. The product of the two densities of states then becomes a semicircle.
4. Write the Fermi functions with hyperbolic tangents, and expand their difference to one order beyond the first.
5. For the correction, differentiate the logarithm of the current. Factors independent of bias then drop out.

## Full solution

### (a) The current integral

With $E=0$ at the n-side Fermi level, the p-side Fermi level is at $-U$. The band edges are

$$E_c=-\zeta_n,\qquad E_v=\zeta_p-U .$$

In a parabolic band the number of states up to wavenumber $k$ grows as $k^3$, hence as the $3/2$ power of the energy from the edge. Its derivative, the density of states, is proportional to $\sqrt{E-E_c}$ on the n side and to $\sqrt{E_v-E}$ on the p side.

By the golden rule, the n-to-p rate at energy $E$ carries the factor $f_n(1-f_p)$: the initial state must be full and the final state empty. The reverse rate carries $f_p(1-f_n)$ with the same matrix element. The difference is

$$f_n(1-f_p)-f_p(1-f_n)=f_n-f_p .$$

Collecting the matrix element and the band constants in $C$ gives

$$I=C\,J,\qquad J=\int_{E_c}^{E_v}\sqrt{E-E_c}\,\sqrt{E_v-E}\;\big[f_n(E)-f_p(E)\big]\,dE ,$$

$$f_n=\frac{1}{e^{E/kT}+1},\qquad f_p=\frac{1}{e^{(E+U)/kT}+1}.$$

### (b) Where the current vanishes

The width of the overlap is

$$D=E_v-E_c=\zeta_n+\zeta_p-U .$$

For $0<U<\zeta_n+\zeta_p$ the integrand is positive, because $f_n>f_p$, so the current is positive. At

$$qV_0=U_0=\zeta_n+\zeta_p$$

the bands uncross. From there on no energy has states on both sides, and $J=0$ at any temperature. The densities of states cause this; the occupations play no part.

To see how the current closes, let $x$ be the energy measured from the overlap centre. Then $E-E_c=D/2+x$ and $E_v-E=D/2-x$, so the product of the square roots is $\sqrt{D^2/4-x^2}$. This is a semicircle of radius $D/2$, with area

$$\int_{-D/2}^{D/2}\sqrt{\frac{D^2}{4}-x^2}\;dx=\frac{\pi}{2}\,\frac{D^2}{4}=\frac{\pi D^2}{8}.$$

Just below $V_0$ the overlap is so narrow that $f_n-f_p$ is constant across it. It takes its value at the meeting edges, $E=-\zeta_n$, where $E+U_0=\zeta_p$:

$$J\simeq\frac{\pi D^2}{8}\left[\frac{1}{e^{-\zeta_n/kT}+1}-\frac{1}{e^{\zeta_p/kT}+1}\right].$$

The current therefore closes quadratically in $V_0-V$, with zero slope at $V_0$.

### (c) The thermal limit

The overlap centre is at

$$\frac{E_c+E_v}{2}=-\frac U2+\delta,\qquad \delta=\frac{\zeta_p-\zeta_n}{2}.$$

Since $-U/2$ is the mean of the two Fermi levels, the centre stays at the fixed distance $\delta$ from that mean. A state at $x$ has $E=-U/2+x+\delta$.

Now use $1/(e^z+1)=\tfrac12[1-\tanh(z/2)]$:

$$f_n-f_p=\tfrac12\left[\tanh A-\tanh B\right],\quad A=\frac{x+\delta+U/2}{2kT},\quad B=\frac{x+\delta-U/2}{2kT}.$$

The identities $\tanh A-\tanh B=\sinh(A-B)/(\cosh A\cosh B)$ and $2\cosh A\cosh B=\cosh(A+B)+\cosh(A-B)$ give

$$f_n-f_p=\frac{\sinh v}{\cosh v+\cosh y},\qquad v=\frac{U}{2kT},\quad y=\frac{x+\delta}{kT}.$$

For small $v$ and $y$ the numerator is $v$ and the denominator is 2, so $f_n-f_p\simeq v/2=U/4kT$. This is the same at every energy, and the semicircle area does the rest:

$$J\simeq\frac{U}{4kT}\,\frac{\pi D^2}{8}=\frac{\pi\,U\,(U_0-U)^2}{32\,kT}.$$

Let $u=U/U_0=V/V_0$, and let $G_0$ be the slope $dI/dV$ at $V=0$. Then

$$I=G_0V\left(1-\frac{V}{V_0}\right)^2=G_0V_0\,u(1-u)^2 .$$

This holds up to $V_0$; beyond it the current is zero. Small $y$ strictly requires $kT$ well above both degeneracies, so for a strongly degenerate diode the law is an extrapolation, which parts (d) and (e) examine. The factor $V$ is the growing imbalance of occupation, and the squared factor is the shrinking overlap. Differentiating,

$$\frac{dI}{dV}=G_0\left[(1-u)^2-2u(1-u)\right]=G_0(1-u)(1-3u).$$

The slope is positive below $u=1/3$ and negative between $1/3$ and 1. In this limit the peak is therefore at

$$V_{\rm peak}=\frac{V_0}{3},\qquad I_{\rm peak}=G_0V_0\cdot\frac13\cdot\frac49=\frac{4}{27}\,G_0V_0 .$$

The slope equals $G_0(1-4u+3u^2)$, which is lowest where $-4+6u=0$. At $u=2/3$ the differential conductance is $G_0\cdot\frac13\cdot(-1)=-G_0/3$.

### (d) The first correction

Keep the next order in $v$ and $y$:

$$\frac{\sinh v}{\cosh v+\cosh y}\simeq\frac{v\,(1+v^2/6)}{2\,(1+v^2/4+y^2/4)}\simeq\frac v2\left(1-\frac{v^2}{12}-\frac{y^2}{4}\right),$$

where $\frac16-\frac14=-\frac1{12}$. We need the average of $y^2$ over the semicircle. With $x=\frac D2\sin\varphi$,

$$\langle x^2\rangle=\frac{D^2}{4}\,\frac{\int\sin^2\varphi\cos^2\varphi\,d\varphi}{\int\cos^2\varphi\,d\varphi}=\frac{D^2}{4}\,\frac{\pi/8}{\pi/2}=\frac{D^2}{16},$$

both integrals running from $-\pi/2$ to $\pi/2$. The term linear in $x$ averages to zero, so $\langle(x+\delta)^2\rangle=D^2/16+\delta^2$ and

$$J\simeq\frac{\pi UD^2}{32kT}\left[1-\frac{U^2}{48k^2T^2}-\frac{D^2/16+\delta^2}{4k^2T^2}\right].$$

At this order $\delta$ changes the height of the curve but not its shape. Put $a=(U_0/kT)^2$ and $D=U_0(1-u)$. To the same order,

$$\ln J=\text{const}+\ln u+2\ln(1-u)-a\left[\frac{u^2}{48}+\frac{(1-u)^2}{64}\right].$$

The peak condition is

$$\frac1u-\frac{2}{1-u}-a\left[\frac{u}{24}-\frac{1-u}{32}\right]=0 .$$

At $u=1/3$ the first two terms cancel, and the bracket is $\frac1{72}-\frac1{48}=-\frac1{144}$, which leaves $+a/144$. The first two terms have the derivative $-1/u^2-2/(1-u)^2=-9-\frac92=-\frac{27}{2}$. A small shift $\Delta u$ must satisfy $-\frac{27}{2}\Delta u+\frac{a}{144}=0$, so

$$\frac{V_{\rm peak}}{V_0}\simeq\frac13+\frac{1}{1944}\left(\frac{qV_0}{kT}\right)^2 .$$

Two effects compete. Saturation of the Fermi difference with bias (the $U^2$ term) pulls the peak down. The $D^2$ term pushes it up: at low bias the overlap is wide and includes states far from the Fermi levels, which contribute less. At $u=1/3$ they enter the bracket as $\frac1{72}$ and $-\frac1{48}$, so the second effect is the larger one, and a third of it survives the cancellation.

### (e) Numbers

The closing voltage is $V_0=60+40=100$ mV. At 300 K, $kT=25.85$ meV, so $qV_0/kT=3.868$. The cubic law gives

$$V_{\rm peak}=\frac{100}{3}=33.3\ \text{mV},\qquad I_{\rm peak}=\frac{4}{27}\times50\ \text{mS}\times100\ \text{mV}=0.741\ \text{mA}.$$

The corrected fraction is $0.3333+14.96/1944=0.3410$, or 34.1 mV. The full integral, with $C$ chosen to give the same $G_0$, peaks at 33.9 mV with 0.795 mA. The correction has the right sign but overshoots. This is no surprise, since at the peak $y$ still reaches $43/25.85=1.7$ in size and is not small. The peak position is still within 2% of the cubic law's value. The agreement in sign relies on nearly balanced doping. At the same $qV_0/kT$ the formula gives a shift of $+0.008$ in the peak fraction whatever $\delta$ is, but the full integral gives only $+0.002$ when the smaller degeneracy is $0.20\,U_0$, and $-0.002$ when it is $0.05\,U_0$.

The full peak current is 7% above that of the cubic law. The expansion accounts for the sign. Dividing the bracket in (d) by its value at $V=0$ gives, to first order in $a$,

$$1+a\left[\frac{1-(1-u)^2}{64}-\frac{u^2}{48}\right]=1+\frac{a\,u}{192}\,(6-7u).$$

At equal $G_0$ the full current should thus exceed the cubic one below $u=6/7$ and fall short above it. The computed currents agree: 0.1625 against 0.1600 mA at 80 mV, but 0.0442 against 0.0450 mA at 90 mV. At 100 and 110 mV both are zero. The numerical output gives further bias points.

In a real diode the total current does not vanish at $V_0$, because the diffusion and defect currents omitted here remain. Band tails, which blur the edges, would also remove the sharp cutoff. The peak position depends on the assumed matrix element too. The junction field weakens with forward bias, which reduces tunnelling and pulls the peak down. Conservation of transverse momentum, where it applies, changes the weight given to each energy. If tunnelling falls off with transverse energy on a scale comparable to or below $U_0$, a wide overlap is favoured less strongly and the peak moves up, towards $V_0/2$. If it falls off only weakly, the weight for equal masses is a triangle whose area again grows as $D^2$, and the peak stays near $V_0/3$, slightly below the value found here. Either effect can exceed the small correction found in (d), so the tenths of a millivolt above describe the model, not a real device.

## Variation 1: zero temperature, equal degeneracies

*Where is the peak if $T=0$ and $\zeta_n=\zeta_p$?*

Now $f_n-f_p=1$ between the two Fermi levels and zero elsewhere. Since $\delta=0$, this window is $|x|<U/2$. If $U>U_0/2$, it covers the whole overlap, and $J=\pi D^2/8$ falls with bias. The peak must therefore lie at or below $U_0/2$, where $r=U/D\le1$. With $x=\frac D2\sin\varphi$ and $r=\sin s$,

$$J=\frac{D^2}{4}\int_{-s}^{s}\cos^2\varphi\,d\varphi=\frac{D^2}{4}\,F,\qquad F=s+\sin s\cos s .$$

From $D=U_0-rD$ follows $D=U_0/(1+r)$, so $J\propto F/(1+r)^2$. Since $dF/ds=2\cos^2 s$ and $dr/ds=\cos s$, we have $dF/dr=2\cos s$. The maximum requires $(1+r)\,dF/dr=2F$:

$$\cos s+\sin s\cos s=s+\sin s\cos s\quad\Rightarrow\quad\cos s=s .$$

The root is $s=0.7391$, and

$$\frac{V_{\rm peak}}{V_0}=\frac{r}{1+r}=\frac{\sin s}{1+\sin s}=0.4025 .$$

One third is thus a thermal result. For equal degeneracies the full integral gives peak fractions of 0.334, 0.340, 0.373 and 0.401 at $qV_0/kT=1$, 4, 16 and 100.

## Variation 2: zero temperature, unequal degeneracies

*What happens to the peak if one degeneracy is much smaller than the other?*

Let $\zeta_p<\zeta_n$. The opposite case gives the same current, because exchanging the two reverses the sign of $\delta$, and the semicircle is even in $x$. Let $t=E_v-E$ be the depth below the valence-band edge. The p-side Fermi level is at $t=\zeta_p$ and the n-side one at $t=\zeta_p-U$.

For $\zeta_p\le U\le\zeta_n$ all the empty valence states face filled conduction states:

$$J=\int_0^{\zeta_p}\sqrt{t\,(U_0-U-t)}\;dt ,$$

which falls as $U$ grows. For $U>\zeta_n$ the whole overlap contributes, and $J=\pi D^2/8$ also falls. The peak voltage therefore cannot exceed $\zeta_p/q$, the smaller degeneracy.

For $U<\zeta_p\ll\zeta_n$, $t$ is negligible beside $U_0-U$, and the lower limit is $m=\zeta_p-U$:

$$J\simeq\tfrac23\sqrt{U_0-U}\,\left[\zeta_p^{3/2}-m^{3/2}\right].$$

Setting the derivative to zero gives $\sqrt m=[\zeta_p^{3/2}-m^{3/2}]/[3(U_0-U)]\simeq\zeta_p^{3/2}/(3U_0)$, so

$$qV_{\rm peak}\simeq\zeta_p-\frac{\zeta_p^3}{9U_0^2}.$$

For $\zeta_p=0.10\,U_0$ this is $0.0999\,U_0$, equal to the computed fraction to four decimals. The small second term is only the leading estimate for $\zeta_p\ll U_0$: at this share the actual lowering below $\zeta_p$ is about a third larger. At shares of 0.40, 0.30 and 0.20 the computed fractions are 0.369, 0.292 and 0.198. A cold diode can thus peak above or below one third of $V_0$, depending on its doping balance. The diode of part (e), with a share of 0.40, moves from 33.9 mV at 300 K to 35.6 mV at 77 K and 36.9 mV at $T=0$, if its degeneracies stay fixed. In a real diode it is rather the carrier densities that stay nearly fixed. Both degeneracies then grow on cooling, which raises $V_0$ and, within this model, moves the peak up by more than the shift given here.

## Computed results

```
n-side degeneracy: 60.0 meV
p-side degeneracy: 40.0 meV
temperature: 300.0 K
thermal energy kT: 25.852 meV
zero-bias conductance: 50.0 mS
closing voltage V0: 100.0 mV
ratio qV0/kT: 3.868
offset delta: -10.0 meV
peak voltage, cubic law: 33.33 mV
peak voltage, corrected law: 34.10 mV
peak voltage, full integral: 33.93 mV
peak fraction, full integral: 0.3393
peak current, cubic law: 0.7407 mA
peak current, full integral: 0.7948 mA
steepest slope, cubic law: -16.67 mS at 66.67 mV
Fermi difference at centre, at peak: 0.3064
its linear estimate qV/4kT: 0.3282
Fermi difference at closing: 0.7351
bias (mV), cubic current (mA), full current (mA):
  10  0.4050  0.4168
  20  0.6400  0.6738
  30  0.7350  0.7858
  40  0.7200  0.7752
  60  0.4800  0.5104
  80  0.1600  0.1625
  90  0.0450  0.0442
  100  0.0000  0.0000
  110  0.0000  0.0000
peak voltage at 77 K: 35.63 mV
peak voltage at T=0: 36.91 mV
root of cos(s)=s: 0.739085
T=0 peak fraction, equal degeneracies: 0.4025
equal degeneracies: qV0/kT, peak fraction:
  1  0.3338
  2  0.3353
  4  0.3403
  8  0.3530
  16  0.3726
  100  0.4012
T=0: smaller degeneracy/qV0, peak fraction:
  0.50  0.4025
  0.40  0.3691
  0.30  0.2918
  0.20  0.1984
  0.10  0.0999
  0.02  0.0200
```
